# Heating and cooling through a ladder of reservoirs

**System.** A body has a constant heat capacity $C>0$ at constant pressure and stays in one phase. Its pressure is held fixed, and it exchanges volume work with surroundings at the same pressure. This work carries no entropy.

**Ladder.** The body starts at $T_A$ and touches $N$ reservoirs in turn, at temperatures $\theta_1,\dots,\theta_N$. It reaches equilibrium with each before it moves on. The last reservoir has $\theta_N=T_B\neq T_A$, and we set $\theta_0=T_A$. Each reservoir keeps its temperature and has no internal irreversibility.

**Signs and symbols.** Temperatures are absolute, and heat is positive when it enters the body. The entropy production $\sigma$ is the entropy change of the body plus that of all the reservoirs. We write

$$x_i=\ln\frac{\theta_i}{\theta_{i-1}},\qquad \ell=\ln\frac{T_B}{T_A}=\sum_{i=1}^N x_i .$$

Heating has $\ell>0$ and cooling has $\ell<0$.

## Problem 1: one reservoir

Find $\sigma$ for $N=1$. Show that it is positive for heating and for cooling, and decide which direction produces more entropy between the same two temperatures.

### Solution

At fixed pressure the fundamental relation $dH=T\,dS+V\,dp$ reduces to $dH=T\,dS$. With $dH=C\,dT$, the entropy change of the body is

$$\Delta S_{\rm body}=\int_{T_A}^{T_B}\frac{C\,dT}{T}=C\ln\frac{T_B}{T_A}.$$

Entropy is a state function, so this value holds for the irreversible contact too. The body receives the heat $Q=C(T_B-T_A)$, and the reservoir gives it up at $T_B$:

$$\Delta S_{\rm res}=-\frac{C(T_B-T_A)}{T_B}=-C\left(1-\frac{T_A}{T_B}\right).$$

The sum is

$$\sigma=C\left[\ln\frac{T_B}{T_A}-1+\frac{T_A}{T_B}\right]=C f(\ell),\qquad f(x)=x-1+e^{-x}.$$

We have $f(0)=0$ and $f'(x)=1-e^{-x}$. The derivative has the sign of $x$, so $f(x)>0$ for every $x\neq0$. Both directions produce entropy.

To compare them, take $x>0$:

$$f(-x)-f(x)=2\sinh x-2x .$$

This difference vanishes at $x=0$ and has the derivative $2\cosh x-2>0$. Cooling through a given temperature ratio therefore produces more entropy than heating through it.

## Problem 2: one intermediate reservoir

Insert a reservoir at $\theta$ before the one at $T_B$. Which $\theta$ makes $\sigma$ smallest?

### Solution

Problem 1 applies to each contact. The logarithms add up to $\ell$, which leaves

$$\frac{\sigma(\theta)}{C}=\ell-2+\frac{T_A}{\theta}+\frac{\theta}{T_B}.$$

Setting the derivative to zero gives

$$-\frac{T_A}{\theta^2}+\frac1{T_B}=0\quad\Rightarrow\quad \theta=\sqrt{T_AT_B}.$$

The second derivative, $2T_A/\theta^3$, is positive for all $\theta>0$, so this point is the minimum over all positive temperatures. The best intermediate temperature is the geometric mean, and

$$\sigma_2=C\left[\ell-2+2\sqrt{\frac{T_A}{T_B}}\,\right].$$

## Problem 3: the best ladder with $N$ reservoirs

Write $\sigma$ for a general ladder. Prove that geometric spacing minimises it at fixed $N$, and that adding a reservoir to the best ladder allows a lower $\sigma$.

### Solution

Adding the contacts gives

$$\sigma=C\sum_{i=1}^N\left[\ln\frac{\theta_i}{\theta_{i-1}}-1+\frac{\theta_{i-1}}{\theta_i}\right]=C\sum_{i=1}^N f(x_i).$$

The steps $x_i$ may vary, but their sum is fixed at $\ell$. Let $m=\ell/N$ be their mean. Substituting the definition of $f$ verifies the identity

$$f(x)=f(m)+(1-e^{-m})(x-m)+e^{-m}f(x-m).$$

Now sum over the steps. The linear terms cancel because $\sum_i(x_i-m)=0$, and

$$\sigma=NC f(m)+C e^{-m}\sum_{i=1}^N f(x_i-m).$$

By Problem 1 the last sum is nonnegative, and it vanishes if and only if every $x_i$ equals $m$. The unique minimum is therefore the geometric ladder

$$\theta_i=T_A\left(\frac{T_B}{T_A}\right)^{i/N},$$

with

$$\sigma_N=C\left[\ln\frac{T_B}{T_A}-N+N\left(\frac{T_A}{T_B}\right)^{1/N}\right].$$

The proof did not use the sign of $\ell$, so it covers heating and cooling.

For the second claim, take the best ladder with $N$ reservoirs and repeat one of them. The extra contact has $x=0$ and adds $f(0)=0$. The result is a ladder with $N+1$ reservoirs, the same $\sigma$, and unequal steps. The geometric ladder with $N+1$ reservoirs does better, so $\sigma_{N+1}<\sigma_N$.

## Problem 4: many reservoirs

(a) Find the leading behaviour of $\sigma_N$ for large $N$, and decide from which side it is approached.

(b) Compare it with a ladder of equal temperature steps.

### Solution

**(a)** Integration by parts confirms

$$f(x)=x^2\int_0^1(1-s)\,e^{-xs}\,ds .$$

With $x=\ell/N$ this gives

$$\frac{N\sigma_N}{C}=\ell^2\int_0^1(1-s)\,e^{-\ell s/N}\,ds .$$

For $0\le s\le1$ the exponential lies between $1$ and $e^{-\ell/N}$, and both tend to 1. Since $\int_0^1(1-s)\,ds=1/2$,

$$\lim_{N\to\infty}N\sigma_N=\frac{C\ell^2}{2},\qquad\text{or}\qquad \sigma_N\simeq\frac{C}{2N}\left[\ln\frac{T_B}{T_A}\right]^2 .$$

Expanding the exponential one order further gives

$$\frac{\sigma_N}{C}=\frac{\ell^2}{2N}-\frac{\ell^3}{6N^2}+O(N^{-3}).$$

In cooling, the exponential exceeds 1 for $s>0$, so $\sigma_N$ lies above $C\ell^2/(2N)$ at every $N$. In heating it lies below.

**(b)** Let $\theta_i=T_A+ih$ with $h=(T_B-T_A)/N$. The general sum of Problem 3 becomes

$$\frac{\sigma_{\rm lin}}{C}=\int_{T_A}^{T_B}\frac{d\theta}{\theta}-\sum_{i=1}^N\frac{h}{\theta_i}.$$

The sum is the trapezoidal rule for this integral plus $\frac h2\left(\frac1{T_B}-\frac1{T_A}\right)$. The error of the trapezoidal rule is of order $h^2$, so

$$\lim_{N\to\infty}N\sigma_{\rm lin}=\frac{C\,(T_B-T_A)^2}{2\,T_AT_B}.$$

Equal steps also give a $1/N$ law, but with a larger coefficient. The ratio to the geometric ladder tends to

$$\frac{(T_B-T_A)^2}{T_AT_B\,\ell^2}=\left[\frac{2\sinh(\ell/2)}{\ell}\right]^2>1 .$$

## Problem 5: what the entropy costs in work

Let $T_B<T_A$, and let the ladder descend. Reversible refrigerators hold the reservoirs at their temperatures and reject heat to surroundings at $T_A$. Find the total work supplied to them.

### Solution

Reservoir $i$ receives the heat $q_i=C(\theta_{i-1}-\theta_i)$, and its refrigerator removes it. A reversible refrigerator delivers as much entropy as it takes up, so it rejects the heat $T_Aq_i/\theta_i$. Its work input is the difference:

$$w_i=q_i\left(\frac{T_A}{\theta_i}-1\right).$$

Summing over the ladder,

$$W=CT_A\sum_{i=1}^N\left(\frac{\theta_{i-1}}{\theta_i}-1\right)-C(T_A-T_B).$$

By Problem 3 the sum equals $\sigma/C-\ell$. Hence

$$W=W_{\rm rev}+T_A\sigma,\qquad W_{\rm rev}=C\left[T_A\ln\frac{T_A}{T_B}-(T_A-T_B)\right].$$

The term $W_{\rm rev}$ does not depend on the ladder. The excess work is $T_A\sigma$, so the geometric ladder also minimises the work at fixed $N$. For large $N$ the excess falls as $1/N$.

On the geometric ladder $q_i/\theta_i=C(e^{-\ell/N}-1)$ is the same at every reservoir. All $N$ refrigerators then reject equal amounts of heat.

## Problem 6: staged cooling of N₂ gas

A steady stream of N₂ purge gas for a cold wafer stage is cooled from 300 K to 80 K. It passes $N$ cold plates and leaves each one at the temperature of that plate. The refrigerators are those of Problem 5, with surroundings at 300 K.

The model treats N₂ as an ideal gas at constant pressure, without condensation. Its molar heat capacity $C$ is assumed constant at 3.5 $R$, or 29.1 J/(K mol). The assumed flow is 0.01 mol/s. There is no shaft work on the gas, and changes in its kinetic and potential energy are left out.

(a) Find the plate temperatures for $N=4$ and compare the ladder with equal steps.

(b) Tabulate $\sigma_N$ and the work per mole.

(c) How many plates keep the excess work below one tenth of $W_{\rm rev}$?

### Solution

Under these premises the heat taken from each mole equals its enthalpy drop. The earlier balances therefore hold per mole of gas, with $\ell=$ −1.32.

**(a)** Each plate temperature is the previous one multiplied by $(T_B/T_A)^{1/4}=$ 0.719. The plates stand at 215.6 K, 154.9 K, 111.3 K and 80 K. The steps in kelvin shrink towards the cold end, while the temperature ratio stays the same.

Equal steps would put the plates at 245 K, 190 K, 135 K and 80 K. They produce 8.36 J/(K mol), against 7.12 J/(K mol) for the geometric ladder. The ratio is 1.17, and Problem 4 gives 1.15 as its limit for many plates.

**(b)** The reversible work is $W_{\rm rev}=$ 5.14 kJ/mol. For the geometric ladders:

| $N$ | $\sigma_N$ in J/(K mol) | $C\ell^2/(2N)$ in J/(K mol) | $T_A\sigma_N$ in kJ/mol | $W$ in kJ/mol |
|---|---|---|---|---|
| 1 | 41.6 | 25.4 | 12.5 | 17.6 |
| 2 | 16.0 | 12.7 | 4.81 | 9.95 |
| 4 | 7.12 | 6.35 | 2.14 | 7.27 |
| 8 | 3.36 | 3.18 | 1.01 | 6.15 |

A single plate at 80 K needs more than three times the reversible work. The third column lies below the second in every row, as Problem 4 requires for cooling.

At the assumed flow, the refrigerators draw 176 W with one plate and 72.7 W with four. The reversible limit is 51.4 W.

**(c)** The condition $T_A\sigma_N<W_{\rm rev}/10$ reads

$$\ell-N+Ne^{-\ell/N}<\frac{W_{\rm rev}}{10\,CT_A},$$

where the right side is 0.0588. Since $\sigma_N$ falls with each added plate, the smallest sufficient number is the first integer that meets the condition, which is $N=$ 16.

The leading term $C\ell^2/(2N)$ alone would suggest 15 plates, one too few. It underestimates the entropy production in cooling, so a plate count taken from it has to be checked against the full expression for $\sigma_N$.